# Coulomb Form Factor of a Fang-Howard Subband and Its Limits: verification in Python

```python
"""
Result under test: for a Fang-Howard subband with density
rho(z) = (b^3/2) z^2 exp(-b z), z > 0, in a uniform dielectric, the Coulomb
form factor F(q) = double integral of rho(z) rho(z') exp(-q|z-z'|) equals
b (8 b^2 + 9 b q + 3 q^2) / (8 (b+q)^3).
It tends to 1 for q/b -> 0 and to 3b/(8q) for q/b -> infinity.
Symbols: b = inverse length of the envelope, q = in-plane wavevector,
n = electron sheet density, N_b = fixed buffer sheet charge / e.
Lengths are in nm and energies in eV inside the program.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad, cumulative_trapezoid
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import minimize_scalar, brentq
from scipy.special import j0


def form_factor(q, b):
    return b * (8*b*b + 9*b*q + 3*q*q) / (8 * (b + q)**3)


def density(z, b=1.0):
    return 0.5 * b**3 * z * z * np.exp(-b * z)


def pair_average(kernel):
    """Average of kernel(|z-z'|) over two electrons, for b = 1."""
    def integrand(z2, z1):
        return (0.5 * z1 * z1 * z2 * z2 * math.exp(-z1 - z2)
                * kernel(z1 - z2))
    value, _ = dblquad(integrand, 0, 45, 0, lambda z1: z1,
                       epsabs=1e-11, epsrel=1e-9)
    return value


# ---- Coulomb kernel: rebuild 1/distance from its in-plane components ----
for r, height in [(0.7, 1.0), (2.0, 0.6)]:
    rebuilt = quad(lambda k: j0(k * r) * math.exp(-k * height),
                   0, 45 / height, limit=300)[0]
    assert abs(rebuilt - 1 / math.hypot(r, height)) < 1e-7

# ---- closed form against the defining double integral ----
ratios = [0.1, 0.5, 1.0, 3.0, 10.0]
direct = [pair_average(lambda s, x=x: math.exp(-x * s)) for x in ratios]
for x, value in zip(ratios, direct):
    assert abs(value - form_factor(x, 1.0)) < 1e-7

# ---- density autocorrelation ----
for s in [0.0, 0.8, 3.0]:
    overlap = quad(lambda z: density(z) * density(z + s), 0, 45)[0]
    assert abs(overlap - math.exp(-s) * (3 + 3*s + s*s) / 16) < 1e-8

# ---- both limits, from moments and from the double integral itself ----
mean_separation = pair_average(lambda s: s)
half_square = 0.5 * pair_average(lambda s: s * s)
contact = 2 * quad(lambda z: density(z)**2, 0, 45)[0]
assert abs(mean_separation - 15 / 8) < 1e-7
assert abs(half_square - 3) < 1e-7
assert abs(contact - 3 / 8) < 1e-8
x_small, x_large = 1e-3, 100.0
F_small = pair_average(lambda s: math.exp(-x_small * s))
F_large = pair_average(lambda s: math.exp(-x_large * s))
assert abs((1 - F_small) / x_small - (15/8 - 3*x_small)) < 1e-5
assert abs(x_large * F_large - (3/8 - 1/(8*x_large**2))) < 1e-6


# ---- Poisson equation on a grid, with optional dielectric step and gate ----
def poisson_form_factor(q, b, eps_ratio=1.0, gate_distance=None):
    """eps_ratio = barrier/channel permittivity; gate is a grounded metal."""
    h = 0.02
    span = 15 / q + 20
    left_span = span if gate_distance is None else gate_distance
    index = np.arange(-round(left_span / h) + 1, round(span / h))
    z = index * h
    rho = np.where(index > 0, density(np.maximum(z, 0), b), 0)
    right_eps = np.where(index < 0, eps_ratio, 1.0)
    left_eps = np.where(index <= 0, eps_ratio, 1.0)
    bands = np.zeros((3, len(z)))
    bands[0, 1:] = -right_eps[:-1] / h**2
    bands[1] = (right_eps + left_eps) * (1 / h**2 + q * q / 2)
    bands[2, :-1] = -left_eps[1:] / h**2
    phi = solve_banded((1, 1), bands, rho)
    return 2 * q * h * np.sum(rho * phi)


def image_weight(q, b):
    return (b / (b + q))**6


# tolerance 5e-4: second-order grid error at 0.02 nm spacing
for q_test in [0.1, 1.0]:
    F_test = form_factor(q_test, 1.2)
    assert abs(poisson_form_factor(q_test, 1.2) - F_test) < 5e-4
    step = (1 - 0.39) / (1 + 0.39) * image_weight(q_test, 1.2)
    assert abs(poisson_form_factor(q_test, 1.2, 0.39)
               - F_test - step) < 5e-4
    gate = -math.exp(-2 * q_test * 2.0) * image_weight(q_test, 1.2)
    assert abs(poisson_form_factor(q_test, 1.2, 1.0, 2.0)
               - F_test - gate) < 5e-4

# ---- example: AlGaN/GaN channel, rough typical parameters ----
mass_ratio, eps_channel, eps_barrier = 0.20, 10.0, 9.6
n, N_b, N_pol = 0.05, 0.01, 0.12          # nm^-2
band_offset, gap, gate_distance = 0.35, 3.4, 20.0
hbar2_over_m = const.hbar**2 / (mass_ratio * const.m_e * const.e) * 1e18
coulomb = const.e / (const.epsilon_0 * eps_channel) * 1e9   # e^2/eps, eV nm


def optimal_b(mass_factor=1.0):
    return (12 * mass_factor * coulomb / hbar2_over_m
            * (N_b + 11 * n / 32))**(1 / 3)


b = optimal_b()

# ---- b against direct minimization of the energy functional ----
z_fine = np.linspace(0, 40, 16001)


def energy_per_electron(trial_b):
    psi = np.sqrt(trial_b**3 / 2) * z_fine * np.exp(-trial_b * z_fine / 2)
    rho = psi**2
    slope = np.gradient(psi, z_fine, edge_order=2)
    beyond = 1 - cumulative_trapezoid(rho, z_fine, initial=0)
    kinetic = hbar2_over_m / 2 * np.trapezoid(slope**2, z_fine) \
        if hasattr(np, "trapezoid") else \
        hbar2_over_m / 2 * np.trapz(slope**2, z_fine)
    field_part = cumulative_trapezoid(
        N_b * z_fine * rho + 0.5 * n * beyond**2, z_fine)[-1]
    return kinetic + coulomb * field_part


search = minimize_scalar(energy_per_electron, bounds=(0.4, 3.0),
                         method="bounded", options={"xatol": 1e-7})
assert abs(search.x / b - 1) < 1e-3
energy_formula = (hbar2_over_m * b * b / 8
                  + coulomb * (3 * N_b / b + 33 * n / (32 * b)))
assert abs(energy_per_electron(b) / energy_formula - 1) < 1e-4


# ---- self-consistent Hartree channel for sizing the neglected effects ----
def hartree_channel(finite_barrier, temperature):
    """Returns grid, lowest-subband density, level spacing, lowest share."""
    h, levels = 0.05, 12
    left = 8.0 if finite_barrier else 0.0
    index = np.arange(-round(left / h) + 1, round(40 / h))
    z = index * h
    barrier_side = np.heaviside(-index.astype(float), 0.5)
    total = np.where(index > 0, density(np.maximum(z, 0), b), 0)
    total = total / (h * total.sum())
    hop = hbar2_over_m / (2 * h * h)
    potential, converged = None, False
    for _ in range(900):
        beyond = 1 - h * (np.cumsum(total) - total / 2)
        slope = coulomb * (N_b + n * beyond - N_pol * barrier_side)
        new = cumulative_trapezoid(slope, z, initial=0)
        new = new - np.interp(0, z, new) + band_offset * barrier_side
        if potential is None:
            potential = new
        else:
            converged = np.max(np.abs(new - potential)) < 2e-6
            potential = potential + 0.1 * (new - potential)
        energy, vec = eigh_tridiagonal(
            2 * hop + potential, np.full(len(z) - 1, -hop),
            select="i", select_range=(0, levels - 1))
        if temperature > 0:
            kT = const.k * temperature / const.e
            dos = 1 / (math.pi * hbar2_over_m)

            def filling(mu):
                return dos * kT * np.logaddexp(0, (mu - energy) / kT)
            mu = brentq(lambda m: filling(m).sum() - n,
                        energy[0] - 1, energy[0] + 1)
            share = filling(mu) / n
        else:
            share = np.zeros(levels)
            share[0] = 1
        total = (vec**2 / h) @ share
        if converged:
            break
    assert converged
    return z, vec[:, 0]**2 / h, energy[1] - energy[0], share[0]


def grid_form_factor(z, rho, q):
    h = z[1] - z[0]
    kernel = np.exp(-q * np.abs(z[:, None] - z[None, :]))
    return h * h * rho @ kernel @ rho


k_F = math.sqrt(2 * math.pi * n)
q_F = 2 * k_F
x_F = q_F / b
F_F = form_factor(q_F, b)
V_2D = coulomb / (2 * q_F)
E_F = math.pi * hbar2_over_m * n
E_z = hbar2_over_m * b * b / 8
q_TF = coulomb / (2 * math.pi * hbar2_over_m)

print("INPUTS (rough typical AlGaN/GaN values)")
print(f"mass / free mass = {mass_ratio:.2f}")
print(f"permittivity: GaN {eps_channel:.1f}, AlGaN {eps_barrier:.1f}")
print(f"electron density n = {n*1e14:.1e} cm^-2")
print(f"buffer charge N_b = {N_b*1e14:.1e} cm^-2")
print(f"polarization charge = {N_pol*1e14:.1e} cm^-2")
print(f"band offset = {band_offset:.2f} eV, gap = {gap:.1f} eV")
print(f"gate distance = {gate_distance:.0f} nm")
print("FORM FACTOR: q/b, double integral, closed form")
for x, value in zip(ratios, direct):
    print(f"{x:5.1f}  {value:.6f}  {form_factor(x, 1.0):.6f}")
print(f"b * mean separation = {mean_separation:.6f}")
print(f"b^2 * half mean square separation = {half_square:.6f}")
print(f"(2/b) * integral of rho^2 = {contact:.6f}")
print(f"(1-F)/(q/b) at q/b = 0.001: {(1-F_small)/x_small:.4f}")
print(f"F*(q/b) at q/b = 100: {x_large*F_large:.6f}")
print("EXAMPLE")
print(f"b = {b:.4f} nm^-1 (direct minimum {search.x:.4f})")
print(f"mean depth 3/b = {3/b:.3f} nm")
print(f"mean separation 15/(8b) = {15/(8*b):.3f} nm")
print(f"k_F = {k_F:.4f} nm^-1, 2k_F = {q_F:.4f} nm^-1")
print(f"2k_F/b = {x_F:.4f}")
print(f"F(2k_F) = {F_F:.4f}")
print(f"tail form 3b/(8q) at 2k_F = {3/(8*x_F):.4f}")
print(f"linear form 1-15q/(8b) at 2k_F = {1-15*x_F/8:.4f}")
print(f"strict 2D V(2k_F) = {V_2D:.4f} eV nm^2")
print(f"subband V(2k_F) = {V_2D*F_F:.4f} eV nm^2")
print("NEGLECTED: q (nm^-1), F, with step, with gate, screening")
for q in [0.01, 0.05, q_F]:
    F_q = form_factor(q, b)
    F_step = poisson_form_factor(q, b, eps_barrier / eps_channel)
    F_gate = poisson_form_factor(q, b, 1.0, gate_distance)
    print(f"{q:.3f}  {F_q:.4f}  {F_step:.4f}  {F_gate:.4f}"
          f"  {1 + q_TF*F_q/q:.2f}")
print("(screening = static zero-temperature divisor of V)")
print("HARTREE COMPARISON, lowest subband")
for label, finite, temperature in [("hard wall, one subband", False, 0),
                                   ("finite barrier, 300 K", True, 300),
                                   ("finite barrier, 450 K", True, 450)]:
    z, rho, spacing, share = hartree_channel(finite, temperature)
    h = z[1] - z[0]
    inside = h * np.sum(rho * np.heaviside(-z, 0.5)) if finite else 0.0
    print(f"{label}: F(2k_F) = {grid_form_factor(z, rho, q_F):.4f}")
    print(f"  mean depth {h*np.sum(z*rho):.3f} nm,"
          f" in barrier {100*inside:.2f} %")
    print(f"  spacing E1-E0 {spacing:.4f} eV,"
          f" lowest holds {100*share:.1f} %")
print(f"F(2k_F) with mass 10 % larger = {form_factor(q_F, optimal_b(1.1)):.4f}")
print(f"one-subband Fermi energy = {E_F:.4f} eV")
print(f"kT at 300 K = {const.k*300/const.e:.4f} eV,"
      f" at 450 K = {const.k*450/const.e:.4f} eV")
print(f"kinetic energy along z = {E_z:.4f} eV")
print(f"(Fermi + z kinetic energy)/gap = {(E_F+E_z)/gap:.3f}")
print(f"interface field = {coulomb*(n+N_b)*10:.3f} MV/cm")
print("success")
```

It prints:

```
INPUTS (rough typical AlGaN/GaN values)
mass / free mass = 0.20
permittivity: GaN 10.0, AlGaN 9.6
electron density n = 5.0e+12 cm^-2
buffer charge N_b = 1.0e+12 cm^-2
polarization charge = 1.2e+13 cm^-2
band offset = 0.35 eV, gap = 3.4 eV
gate distance = 20 nm
FORM FACTOR: q/b, double integral, closed form
  0.1  0.838655  0.838655
  0.5  0.490741  0.490741
  1.0  0.312500  0.312500
  3.0  0.121094  0.121094
 10.0  0.037378  0.037378
b * mean separation = 1.875000
b^2 * half mean square separation = 3.000000
(2/b) * integral of rho^2 = 0.375000
(1-F)/(q/b) at q/b = 0.001: 1.8720
F*(q/b) at q/b = 100: 0.374988
EXAMPLE
b = 1.1572 nm^-1 (direct minimum 1.1572)
mean depth 3/b = 2.593 nm
mean separation 15/(8b) = 1.620 nm
k_F = 0.5605 nm^-1, 2k_F = 1.1210 nm^-1
2k_F/b = 0.9687
F(2k_F) = 0.3200
tail form 3b/(8q) at 2k_F = 0.3871
linear form 1-15q/(8b) at 2k_F = -0.8164
strict 2D V(2k_F) = 0.8071 eV nm^2
subband V(2k_F) = 0.2583 eV nm^2
NEGLECTED: q (nm^-1), F, with step, with gate, screening
0.010  0.9840  1.0034  0.3474  75.38
0.050  0.9243  0.9401  0.8193  14.97
1.121  0.3200  0.3203  0.3200  1.22
(screening = static zero-temperature divisor of V)
HARTREE COMPARISON, lowest subband
hard wall, one subband: F(2k_F) = 0.3637
  mean depth 2.434 nm, in barrier 0.00 %
  spacing E1-E0 0.0975 eV, lowest holds 100.0 %
finite barrier, 300 K: F(2k_F) = 0.3584
  mean depth 1.595 nm, in barrier 6.39 %
  spacing E1-E0 0.1024 eV, lowest holds 93.5 %
finite barrier, 450 K: F(2k_F) = 0.3638
  mean depth 1.552 nm, in barrier 6.60 %
  spacing E1-E0 0.1089 eV, lowest holds 87.1 %
F(2k_F) with mass 10 % larger = 0.3276
one-subband Fermi energy = 0.0598 eV
kT at 300 K = 0.0259 eV, at 450 K = 0.0388 eV
kinetic energy along z = 0.0638 eV
(Fermi + z kinetic energy)/gap = 0.036
interface field = 1.086 MV/cm
success
```
